# Multilayer mirror phase over a cone: separating the correctable wavefront: test program

```python
"""Multilayer phase over a cone of incidence, and its uncorrectable part.

Result under test: the image peak is best restored, to second order in phase,
by a joint fit of piston, x tilt, y tilt and defocus (1, x, y, rho^2) with
weights area * |r|. The effective reflecting depth is h = (1/2) d(arg r)/dq.
Symbols: k vacuum wavenumber, q = k cos(theta), r reflection coefficient,
a = sine of cone half-angle, theta0 chief-ray incidence angle,
x, y unit-disc pupil coordinates, rho^2 = x^2 + y^2.
Time factor exp(-i omega t): positive arg r means a longer optical path.
Lengths are in nm and phases in rad unless a label says otherwise.
Optical constants are rough typical values near 13.5 nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import minimize

wavelength = 13.5
k0 = 2 * np.pi / wavelength
theta0 = np.radians(10.0)
half_angle = np.radians(4.0)
a0 = np.sin(half_angle)
pairs = 40
d_si, d_mo = 4.3, 2.8
n_si = 1 - 0.001 + 0.0018j
n_mo = 1 - 0.076 + 0.0064j
n_ru = 1 - 0.114 + 0.017j
eps_si, eps_mo, eps_ru = n_si**2, n_mo**2, n_ru**2
ideal_stack = [(eps_si, d_si), (eps_mo, d_mo)] * pairs


def reflect(c, layers, k, pol):
    """Layer recursion; u is E for s and H for p; substrate is silicon."""
    c = np.asarray(c, dtype=float)
    eps = [1.0 + 0j] + [e for e, _ in layers] + [eps_si]
    thick = [0.0] + [d for _, d in layers] + [0.0]
    q_low = k * np.sqrt(eps[-1] - 1 + c**2 + 0j)
    r = np.zeros(c.shape, dtype=complex)
    for j in range(len(eps) - 2, -1, -1):
        q_up = k * np.sqrt(eps[j] - 1 + c**2 + 0j)
        g_up = q_up if pol == "s" else q_up / eps[j]
        g_low = q_low if pol == "s" else q_low / eps[j + 1]
        f = (g_up - g_low) / (g_up + g_low)
        back = r * np.exp(2j * q_low * thick[j + 1])
        r = (f + back) / (1 + f * back)
        q_low = q_up
    return r


def scalar_r(c, layers=ideal_stack, k=k0):
    # The H-field coefficient has the opposite sign to the E-field one.
    return 0.5 * (reflect(c, layers, k, "s") - reflect(c, layers, k, "p"))


def integrate_field(c, layers, k, pol):
    """Integrate field equations upward; return r and integral of u^2."""
    kx2 = k**2 * (1 - c**2)
    q_sub = k * np.sqrt(eps_si - 1 + c**2)
    m_sub = 1.0 if pol == "s" else eps_si
    state = np.array([1.0, 1j * q_sub / m_sub, 1j / (2 * q_sub)], complex)
    for eps, thick in reversed(layers):
        m = 1.0 if pol == "s" else eps

        def slope(z, y, eps=eps, m=m):
            return np.array([m * y[1], -(k**2 * eps - kx2) * y[0] / m,
                             -y[0]**2])

        sol = solve_ivp(slope, (thick, 0.0), state, method="DOP853",
                        rtol=1e-10, atol=1e-12)
        assert sol.success
        state = sol.y[:, -1]
    q = k * c
    incoming = 0.5 * (state[0] + state[1] / (1j * q))
    outgoing = 0.5 * (state[0] - state[1] / (1j * q))
    return outgoing / incoming, state[2] / incoming**2


def disc(n_radial=18, n_azimuth=48):
    t, w = np.polynomial.legendre.leggauss(n_radial)
    rho = np.sqrt((t + 1) / 2)
    az = 2 * np.pi * np.arange(n_azimuth) / n_azimuth
    x = (rho[:, None] * np.cos(az)).ravel()
    y = (rho[:, None] * np.sin(az)).ravel()
    area = np.repeat(w / 2, n_azimuth) / n_azimuth
    return x, y, area


def cosine_map(x, y, angle, a):
    return (np.cos(angle) * np.sqrt(1 - a**2 * (x**2 + y**2))
            - a * x * np.sin(angle))


def ordered_phase(c, r):
    order = np.argsort(c)
    phase = np.empty(c.size)
    phase[order] = np.unwrap(np.angle(r[order]))
    return phase


def fit(values, weights, basis):
    root = np.sqrt(weights / weights.sum())
    coef = np.linalg.lstsq(basis * root[:, None], values * root,
                           rcond=None)[0]
    residual = values - basis @ coef
    return coef, residual, np.sqrt(np.sum(root**2 * residual**2))


def weighted_std(values, weights):
    mean = np.average(values, weights=weights)
    return np.sqrt(np.average((values - mean)**2, weights=weights))


x, y, area = disc()
basis = np.column_stack([np.ones_like(x), x, y, x**2 + y**2])


def pupil_phase(angle=theta0, a=a0, layers=ideal_stack, k=k0):
    c = cosine_map(x, y, angle, a)
    r = scalar_r(c, layers, k)
    return ordered_phase(c, r), area * np.abs(r)


# Photon energy through atomic units, checked against SI units.
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
omega_au = k0 * bohr_nm / sc.fine_structure
photon_ev = omega_au * hartree_ev
assert abs(photon_ev / (sc.h * sc.c / (wavelength * 1e-9 * sc.e)) - 1) < 1e-8

# The pupil map must reproduce the two extreme incidence angles.
edge_c = cosine_map(np.array([-1.0, 1.0]), np.zeros(2), theta0, a0)
assert np.allclose(np.arccos(edge_c), [theta0 - half_angle,
                                       theta0 + half_angle], atol=1e-12)

# Recursion against integration of Maxwell's equations.
c0 = np.cos(theta0)
field_error = 0.0
for pol in ("s", "p"):
    r_ode, square_integral = integrate_field(c0, ideal_stack, k0, pol)
    r_rec = complex(reflect(c0, ideal_stack, k0, pol))
    field_error = max(field_error, abs(r_ode - r_rec))
    if pol == "s":
        r_s, integral_s = r_ode, square_integral
assert field_error < 1e-7

# Effective depth: field integral against numerical phase derivative.
q0 = k0 * c0
dr_dq = (1 - r_s**2) / (2 * q0) + 1j * integral_s
depth = 0.5 * np.imag(dr_dq / r_s)
step = 1e-5
r_pair = reflect(np.array([c0 - step, c0 + step]), ideal_stack, k0, "s")
depth_fd = np.angle(r_pair[1] / r_pair[0]) / (4 * step * k0)
assert abs(depth / depth_fd - 1) < 1e-5

# With defocus written as rho^2, a displaced plane leaves a small
# fourth-order term; tilt and an exact refocus would remove it fully.
plane_phase = 2 * k0 * depth * cosine_map(x, y, theta0, a0)
plane_rms = fit(plane_phase, area, basis)[2]
plane_formula = abs(2 * k0 * depth) * c0 * a0**4 / (48 * np.sqrt(5))
assert abs(plane_rms / plane_formula - 1) < 0.01


def phase_curvature(angle):
    c, h = np.cos(angle), 1e-4
    r = scalar_r(np.array([c - h, c, c + h]))
    return np.angle(r[0] * r[2] / r[1]**2) / h**2


# Narrow-cone residual, at an angle where the phase curvature is large.
test_angle, small_a = np.radians(13.0), 0.001
small_phase, _ = pupil_phase(test_angle, small_a)
small_rms = fit(small_phase, area, basis)[2]
small_formula = (abs(phase_curvature(test_angle)) * small_a**2
                 * np.sin(test_angle)**2 / (4 * np.sqrt(6)))
assert abs(small_rms / small_formula - 1) < 0.01

# Main fit, convergence and image peak.
phase, weight = pupil_phase()
coef, residual, rms = fit(phase, weight, basis)
assert abs(coef[2]) < 1e-9
xf, yf, area_f = disc(30, 80)
cf = cosine_map(xf, yf, theta0, a0)
rf = scalar_r(cf)
basis_f = np.column_stack([np.ones_like(xf), xf, yf, xf**2 + yf**2])
rms_fine = fit(ordered_phase(cf, rf), area_f * np.abs(rf), basis_f)[2]
assert abs(rms_fine / rms - 1) < 1e-6


def image_peak(phi, w):
    return abs(np.sum(w * np.exp(1j * phi)) / np.sum(w))**2


peak = image_peak(residual, weight)
peak_raw = image_peak(phase, weight)
assert abs(peak - np.exp(-rms**2)) < 0.05 * rms**2

# Maximize the peak directly, starting from the intensity-weighted fit.
# The phase is scaled down so that its second order dominates.
intensity_weight = weight**2 / area
coef_int, residual_int, _ = fit(phase, intensity_weight, basis)
scale = 0.3
norm = (scale * rms)**2


def peak_loss(v):
    trial = residual_int - rms * (v[0] * x + v[1] * (x**2 + y**2))
    return (1 - image_peak(scale * trial, weight)) / norm


best = minimize(peak_loss, [0.1, 0.1], method="Nelder-Mead",
                options={"xatol": 1e-6, "fatol": 1e-10, "maxiter": 2000})
assert best.success
shift = (coef - coef_int)[[1, 3]]
weight_test = np.linalg.norm(best.x * rms - shift) / np.linalg.norm(shift)
assert weight_test < 0.1

# What remains if astigmatism and coma can also be compensated.
rho2 = x**2 + y**2
more = np.column_stack([basis, x**2 - y**2, 2 * x * y,
                        (3 * rho2 - 2) * x, (3 * rho2 - 2) * y])
coef_more, _, rms_more = fit(phase, weight, more)

# Three field points: own settings against shared tilt and defocus.
field_deg = [9.0, 10.0, 11.0]
blocks, all_phase, all_weight, own_square = [], [], [], []
for i, degree in enumerate(field_deg):
    p, w = pupil_phase(np.radians(degree))
    w = w / w.sum()
    piston = np.zeros((x.size, 3))
    piston[:, i] = 1
    blocks.append(np.column_stack([piston, basis[:, 1:]]))
    all_phase.append(p)
    all_weight.append(w)
    own_square.append(fit(p, w, basis)[2]**2)
rms_own = np.sqrt(np.mean(own_square))
rms_shared = fit(np.concatenate(all_phase), np.concatenate(all_weight),
                 np.vstack(blocks))[2]

# Effects outside the ideal monochromatic scalar model.
eps_mix = 0.5 * (eps_si + eps_mo)
mix = 1.0
mixed_stack = [(eps_si, mix / 2)] + [
    (eps_si, d_si - mix), (eps_mix, mix),
    (eps_mo, d_mo - mix), (eps_mix, mix)] * pairs
cap_nm = 2.5
capped_stack = [(eps_ru, cap_nm)] + ideal_stack
thicker_stack = [(e, d * 1.005) for e, d in ideal_stack]
variants = [
    ("mixed interfaces", mixed_stack, k0),
    ("Ru cap", capped_stack, k0),
    ("wavelength -1%", ideal_stack, k0 / 0.99),
    ("wavelength +1%", ideal_stack, k0 / 1.01),
    ("period +0.5%", thicker_stack, k0)]
variant_results = []
for name, layers, k in variants:
    p, w = pupil_phase(layers=layers, k=k)
    refit = fit(p / k, w, basis)[2]
    frozen = weighted_std(p / k - basis[:, 1:] @ coef[1:] / k0, w)
    variant_results.append((name, refit, frozen))

c_pupil = cosine_map(x, y, theta0, a0)
rs = reflect(c_pupil, ideal_stack, k0, "s")
rp = -reflect(c_pupil, ideal_stack, k0, "p")
retardance = np.max(np.abs(np.angle(rs / rp)))
pol_ratio = np.max(np.abs((rs - rp) / (rs + rp)))

angles = np.array([6.0, 8.0, 10.0, 12.0, 14.0])
table_c = np.cos(np.radians(angles))
table_r = scalar_r(table_c)
dense_c = np.linspace(table_c.min(), table_c.max(), 1001)
dense_phase = np.unwrap(np.angle(scalar_r(dense_c)))
table_phase = np.interp(table_c, dense_c, dense_phase)
table_phase -= table_phase[2]
table_R = 0.5 * (abs(reflect(table_c, ideal_stack, k0, "s"))**2
                 + abs(reflect(table_c, ideal_stack, k0, "p"))**2)

print(f"wavelength {wavelength:.2f} nm; photon energy {photon_ev:.3f} eV")
print(f"Si {d_si:.1f} nm, Mo {d_mo:.1f} nm, pairs {pairs}")
print(f"Si: delta {1-n_si.real:.4f}, beta {n_si.imag:.4f}")
print(f"Mo: delta {1-n_mo.real:.4f}, beta {n_mo.imag:.4f}")
print(f"Ru: delta {1-n_ru.real:.4f}, beta {n_ru.imag:.4f}")
print(f"chief angle {np.degrees(theta0):.1f} deg, "
      f"half-angle {np.degrees(half_angle):.1f} deg")
print(f"cone sine a {a0:.6f}; wavenumber {k0:.6f} 1/nm")
print("angle deg, unpolarized reflectivity, relative phase rad")
for degree, refl, phi in zip(angles, table_R, table_phase):
    print(f"{degree:5.1f} {refl:.5f} {phi:+.5f}")
print(f"recursion vs field integration, max error {field_error:.1e}")
print(f"effective depth, field integral {depth:.5f} nm")
print(f"effective depth, phase slope {depth_fd:.5f} nm")
print(f"displaced-plane leftover {plane_rms:.3e} rad")
print(f"displaced-plane formula {plane_formula:.3e} rad")
print(f"narrow cone: a {small_a:.4f}, "
      f"angle {np.degrees(test_angle):.1f} deg")
print(f"narrow-cone residual {small_rms:.5e} rad")
print(f"narrow-cone formula {small_formula:.5e} rad")
print(f"phase curvature at chief angle {phase_curvature(theta0):.3f} rad")
full_estimate = (abs(phase_curvature(theta0)) * a0**2
                 * np.sin(theta0)**2 / (4 * np.sqrt(6)))
print(f"leading estimate at full cone {full_estimate:.6f} rad")
print(f"raw rms, piston removed {weighted_std(phase, weight):.6f} rad")
print(f"x tilt coefficient {coef[1]:+.6f} rad")
print(f"x tilt from depth {-2*k0*depth*a0*np.sin(theta0):+.6f} rad")
print(f"defocus coefficient {coef[3]:+.6f} rad")
print(f"defocus from depth {-k0*depth*a0**2*c0:+.6f} rad")
print(f"uncorrectable rms {rms:.6f} rad = {rms/k0:.6f} nm")
print(f"peak-to-valley residual {np.ptp(residual)/k0:.6f} nm on grid")
print(f"relative image peak: raw {peak_raw:.6f}, fitted {peak:.6f}")
print(f"exp(-rms^2) {np.exp(-rms**2):.6f}")
print(f"amplitude minus intensity fit: tilt {shift[0]:+.3e} rad")
print(f"amplitude minus intensity fit: defocus {shift[1]:+.3e} rad")
print(f"direct-peak mismatch / weighting shift {weight_test:.2e}")
print(f"added astigmatism coefficient {coef_more[4]:+.6f} rad")
print(f"added coma coefficient {coef_more[6]:+.6f} rad")
print(f"rms after astigmatism and coma {rms_more/k0:.6f} nm")
print("field angles " + ", ".join(f"{v:.0f}" for v in field_deg) + " deg")
print(f"field rms, own settings {rms_own/k0:.6f} nm")
print(f"field rms, shared settings {rms_shared/k0:.6f} nm")
print(f"mixed layer {mix:.1f} nm; Ru cap {cap_nm:.1f} nm")
print("changed model: refitted rms nm, frozen-compensation rms nm")
for name, refit, frozen in variant_results:
    print(f"{name}: {refit:.6f}, {frozen:.6f}")
print(f"largest s-p phase difference {retardance:.6f} rad")
print(f"largest polarization amplitude ratio {pol_ratio:.6f}")
print(f"chief-ray lateral shift, s light {2*depth*np.tan(theta0):.4f} nm")
print("all assertions hold")
```

Printed output:

```
wavelength 13.50 nm; photon energy 91.840 eV
Si 4.3 nm, Mo 2.8 nm, pairs 40
Si: delta 0.0010, beta 0.0018
Mo: delta 0.0760, beta 0.0064
Ru: delta 0.1140, beta 0.0170
chief angle 10.0 deg, half-angle 4.0 deg
cone sine a 0.069756; wavenumber 0.465421 1/nm
angle deg, unpolarized reflectivity, relative phase rad
  6.0 0.61183 +0.48959
  8.0 0.65730 +0.26839
 10.0 0.69329 +0.00000
 12.0 0.71388 -0.32322
 14.0 0.70327 -0.73304
recursion vs field integration, max error 2.7e-10
effective depth, field integral 50.63586 nm
effective depth, phase slope 50.63586 nm
displaced-plane leftover 1.028e-05 rad
displaced-plane formula 1.024e-05 rad
narrow cone: a 0.0010, angle 13.0 deg
narrow-cone residual 4.42522e-06 rad
narrow-cone formula 4.42466e-06 rad
phase curvature at chief angle 134.232 rad
leading estimate at full cone 0.002010 rad
raw rms, piston removed 0.299912 rad
x tilt coefficient -0.597417 rad
x tilt from depth -0.570938 rad
defocus coefficient -0.118576 rad
defocus from depth -0.112934 rad
uncorrectable rms 0.003402 rad = 0.007309 nm
peak-to-valley residual 0.059019 nm on grid
relative image peak: raw 0.913400, fitted 0.999988
exp(-rms^2) 0.999988
amplitude minus intensity fit: tilt -4.090e-05 rad
amplitude minus intensity fit: defocus +9.586e-05 rad
direct-peak mismatch / weighting shift 9.37e-04
added astigmatism coefficient -0.000875 rad
added coma coefficient -0.006477 rad
rms after astigmatism and coma 0.005358 nm
field angles 9, 10, 11 deg
field rms, own settings 0.012002 nm
field rms, shared settings 0.057059 nm
mixed layer 1.0 nm; Ru cap 2.5 nm
changed model: refitted rms nm, frozen-compensation rms nm
mixed interfaces: 0.008693, 0.060428
Ru cap: 0.008159, 0.088251
wavelength -1%: 0.026713, 0.056677
wavelength +1%: 0.037457, 0.071976
period +0.5%: 0.013780, 0.021835
largest s-p phase difference 0.080730 rad
largest polarization amplitude ratio 0.044622
chief-ray lateral shift, s light 17.8569 nm
all assertions hold
```
